\section*{Ionisation Coefficients from Electron-Injected and Hole-Injected Avalanche Gains}

\section{The problem}

The multiplication layer of a p-i-n diode occupies $0<x<W$, with $W=1\,\mu\mathrm{m}$, and carries a uniform field. Electrons drift towards $+x$ and holes towards $-x$. Two gains are measured at the same bias and temperature: $M_n=10$ when only electrons are injected, at $x=0$, and $M_p=4$ when only holes are injected, at $x=W$. What are the ionisation coefficients $\alpha$ of electrons and $\beta$ of holes?

A coefficient is the mean number of electron--hole pairs that a carrier creates per unit path. The model is local: this number depends on the field at the carrier's position and not on the distance since its last ionisation. The state is steady, recombination is neglected, and impact ionisation is the only source of carriers inside the layer. Gain means total current divided by injected primary current. Both gains are finite, so the diode is below breakdown.

The ionisation equations contain no constant of nature, so atomic units leave them unchanged. Coefficients are given in $\mu\mathrm{m}^{-1}$.

\section{A first estimate by scaling}

The only length in the problem is $W$, so each coefficient is $1/W$ times a function of the two gains. To estimate that function, let both carriers ionise equally well, $\alpha=\beta=a$. A pair born at $x$ sends its electron over a path $W-x$ and its hole over a path $x$. The total path is $W$ wherever the pair was born, so each pair creates $aW$ new pairs on average. The primary carrier also travels $W$. Summing the generations gives
\begin{equation}
M=1+aW+(aW)^2+\dots=\frac{1}{1-aW},
\qquad a=\frac{1}{W}\left(1-\frac1M\right),
\label{eq:estimate}
\end{equation}
where the series converges for $aW<1$.

The two measured gains give $a=0.90$ and $0.75\,\mu\mathrm{m}^{-1}$. They disagree because the carriers are not equivalent. As one representative gain take the geometric mean $G=\sqrt{M_nM_p}=\sqrt{40}=6.32$, which gives $a\approx0.84\,\mu\mathrm{m}^{-1}$. The estimate sets the size of the coefficients but cannot separate them.

\section{The exact solution of the local model}

\subsection{Currents in the layer}

Let $J_n$ and $J_p$ be the magnitudes of the electron and hole current densities. The carriers have opposite charges and opposite velocities, so their currents have the same direction and the magnitudes add. Pairs are created at a rate proportional to $\alpha J_n+\beta J_p$. The electron current grows along $+x$ and the hole current along $-x$:
\begin{equation}
\frac{dJ_n}{dx}=\alpha J_n+\beta J_p,\qquad
\frac{dJ_p}{dx}=-\alpha J_n-\beta J_p .
\end{equation}
The sum of these equations shows that $J=J_n+J_p$ is constant. Insert $J_p=J-J_n$ and define $\delta=\alpha-\beta$:
\begin{equation}
\frac{dJ_n}{dx}=\delta J_n+\beta J .
\end{equation}
Multiplication by $e^{-\delta x}$ turns this into $d(J_ne^{-\delta x})/dx=\beta Je^{-\delta x}$. Integrate from $0$ to $W$, for $\delta\neq0$, and multiply by $e^{\delta W}$:
\begin{equation}
J_n(W)=J_n(0)e^{\delta W}+\beta J\,\frac{e^{\delta W}-1}{\delta}.
\label{eq:transfer}
\end{equation}

\subsection{The two gains}

For electron injection $J_n(0)=J/M_n$. No holes enter at $x=W$, so $J_n(W)=J$. Dividing Eq.~\eqref{eq:transfer} by $J$ and using $\delta+\beta=\alpha$,
\begin{equation}
\frac{e^{\delta W}}{M_n}
=1-\beta\frac{e^{\delta W}-1}{\delta}
=\frac{\alpha-\beta e^{\delta W}}{\delta}.
\label{eq:mn}
\end{equation}
For hole injection $J_n(0)=0$ and $J_p(W)=J/M_p$, so $J_n(W)=J(1-1/M_p)$. Equation~\eqref{eq:transfer} now gives
\begin{equation}
1-\frac1{M_p}=\beta\frac{e^{\delta W}-1}{\delta},
\qquad\text{or}\qquad
\frac1{M_p}=\frac{\alpha-\beta e^{\delta W}}{\delta}.
\label{eq:mp}
\end{equation}

\subsection{Inversion}

The right-hand sides of Eq.~\eqref{eq:mn} and of the second form of Eq.~\eqref{eq:mp} are equal. Therefore
\begin{equation}
e^{\delta W}=\frac{M_n}{M_p},\qquad
\delta=\frac1W\ln\frac{M_n}{M_p}.
\label{eq:delta}
\end{equation}
The ratio of the gains fixes the difference of the coefficients. Put this exponential into the first form of Eq.~\eqref{eq:mp} and solve for $\beta$:
\begin{equation}
\beta=\delta\,\frac{1-1/M_p}{M_n/M_p-1}
=\delta\,\frac{M_p-1}{M_n-M_p}.
\end{equation}
Adding $\delta$ gives $\alpha$, because $(M_p-1)+(M_n-M_p)=M_n-1$. Hence
\begin{equation}
\alpha=\frac{(M_n-1)\ln(M_n/M_p)}{W(M_n-M_p)},\qquad
\beta=\frac{(M_p-1)\ln(M_n/M_p)}{W(M_n-M_p)}.
\label{eq:result}
\end{equation}
Each step fixes one unknown uniquely. If $M_n<M_p$, the logarithm and the denominator are both negative, so the coefficients remain positive for any two gains above 1. Their ratio,
\begin{equation}
k=\frac\beta\alpha=\frac{M_p-1}{M_n-1},
\end{equation}
does not involve $W$: in the local model an error in the layer width rescales both coefficients but leaves $k$ unchanged, although it also shifts the field to which they are assigned.

When the gains approach a common value $M$, write $M_n=M(1+\epsilon)$ and $M_p=M$. Then $\ln(1+\epsilon)/(M\epsilon)\to1/M$, and both coefficients tend to $(1-1/M)/W$, in agreement with Eq.~\eqref{eq:estimate}.

For the given gains $\ln2.5=0.91629$, and
\begin{align}
\alpha&=\frac{9}{6}\times0.91629\,\mu\mathrm{m}^{-1}
=1.374\,\mu\mathrm{m}^{-1}=1.374\times10^{4}\,\mathrm{cm}^{-1},\\
\beta&=\frac{3}{6}\times0.91629\,\mu\mathrm{m}^{-1}
=0.458\,\mu\mathrm{m}^{-1}=4.58\times10^{3}\,\mathrm{cm}^{-1},
\end{align}
with $k=1/3$.

\subsection{Which side of breakdown?}

Raise both coefficients from zero at fixed $k$. With $\delta=(1-k)\alpha$, Eq.~\eqref{eq:mp} reads
\begin{equation}
\frac1{M_p}=\frac{1-k e^{(1-k)\alpha W}}{1-k}.
\end{equation}
Its derivative with respect to $\alpha W$ is $-ke^{(1-k)\alpha W}<0$. The inverse gain thus falls steadily from 1 and reaches zero, which is breakdown, at
\begin{equation}
\alpha W=\frac{\ln(1/k)}{1-k}.
\end{equation}
For $k=1/3$ this is 1.648. The value found, 1.374, lies below it, so the solution belongs to a diode that has not broken down.

\section{Comparison of estimate and solution}

The estimate of $0.84\,\mu\mathrm{m}^{-1}$ is 39\% below the true $\alpha$ of the model and 84\% above its $\beta$. It does much better for their mean, $(\alpha+\beta)/2=0.916\,\mu\mathrm{m}^{-1}$, from which it falls short by 8\%. To see why, set $\lambda=\tfrac12\ln(M_n/M_p)$, so that $M_n=Ge^{\lambda}$ and $M_p=Ge^{-\lambda}$. Equation~\eqref{eq:result} gives
\begin{align}
\frac{(\alpha+\beta)W}{2}
&=\lambda\,\frac{M_n+M_p-2}{M_n-M_p}
=\lambda\,\frac{\cosh\lambda-1/G}{\sinh\lambda}\nonumber\\
&=1-\frac1G+\lambda^2\left(\frac13+\frac1{6G}\right)+O(\lambda^4),
\end{align}
using $\lambda\coth\lambda=1+\lambda^2/3+\dots$ and $\lambda/\sinh\lambda=1-\lambda^2/6+\dots$. The first two terms are the scaling estimate, and there is no term linear in $\lambda$. Here $\lambda=0.458$, so the correction is $0.210\times0.360=0.076$, and the sum is $0.917$. The difference of the coefficients, by contrast, is linear: $\delta W=2\lambda$. As long as $\lambda^2$ is small, that is, for gains that differ by a moderate factor, a single average gain therefore fixes the mean coefficient fairly well. The relative error grows at low gain, where $1-1/G$ is small: the same ratio of 2.5 with gains of 3 and 1.2 leaves the estimate 16\% short. The separation needs both measurements.

\section{What a real layer changes}

The numbers resemble those of an InAlAs avalanche layer at room temperature, in which electrons ionise more readily than holes. The following inputs are assumed, only to size the effects: field $0.55\,\mathrm{MV/cm}$, hence 55 V across the layer; ionisation threshold 3 eV for both carriers; gap 1.45 eV. The field is a round figure on the high side: published fits for InAlAs give such gains in a $1\,\mu\mathrm{m}$ layer nearer $0.5\,\mathrm{MV/cm}$, with breakdown already at about 0.51 to $0.53\,\mathrm{MV/cm}$, so the tunnelling estimate below errs on the high side for that material. The local assumption is not exact in such a thin layer, because a carrier must first gain the threshold energy. Without energy loss to the lattice, which would lengthen the path, this takes a dead space $d=3\,\mathrm{eV}/(55\,\mathrm{eV}/\mu\mathrm{m})=0.055\,\mu\mathrm{m}$. Allowing for it gives ionisation rates over a long path that lie about 14\% (electrons) and 8\% (holes) above the coefficients of the local inversion.

\paragraph{Dead space.} Let a carrier be unable to ionise over a path $d$ after its birth or last ionisation, and then ionise at rate $\alpha^*$ or $\beta^*$. The path $s$ to its next ionisation has density $h_e(s)=\alpha^*e^{-\alpha^*(s-d)}$ for $s>d$ and zero otherwise; $h_h$ is the same with $\beta^*$. Let $z(x)$ and $y(x)$ be the mean final numbers of carriers descending from one electron or one hole starting at $x$, itself included. An ionising electron leaves two electrons and a hole, so
\begin{align}
z(x)&=S_e(W-x)+\int_x^W h_e(\xi-x)\,[2z(\xi)+y(\xi)]\,d\xi,\\
y(x)&=S_h(x)+\int_0^x h_h(x-\xi)\,[2y(\xi)+z(\xi)]\,d\xi,
\end{align}
where $S_e$ and $S_h$ are the probabilities of leaving without ionising. Each pair adds two carriers to the initial one, hence $M_n=[1+z(0)]/2$ and $M_p=[1+y(W)]/2$. With $d=0$ and the coefficients found above, a numerical solution returns gains of 10.0007 and 4.0002, which confirms the inversion by counting carriers instead of currents.

With the dead space included and $\alpha^*=\alpha$, $\beta^*=\beta$, the gains drop to 5.26 and 2.55. Restoring 10 and 4 requires $\alpha^*=1.71$ and $\beta^*=0.51\,\mu\mathrm{m}^{-1}$. The mean rates over a long path, $1/(d+1/\alpha^*)$ and its hole counterpart, are then 1.56 and $0.50\,\mu\mathrm{m}^{-1}$. The hole-to-electron ratio is 0.30 for the starred rates and 0.32 for the long-path rates, against $1/3$ from the local inversion. Inside the layer a carrier starts without energy and leaves after a short path, so it creates fewer pairs per unit length than this. Averaged over all paths in the layer, the number stays within about 2\% of the local coefficients. A sharp threshold is itself a simplification, so these are sizes of the effect and not corrected material data.

\paragraph{Impure injection.} The current equations are linear, so primary currents superpose. If 5\% of the primary current in the hole run consists of electrons entering at $x=0$, the apparent gain is $0.95\times4+0.05\times10=4.3$. The inversion then gives $k=3.3/9=0.367$, with $\beta$ 6.7\% too high and $\alpha$ 3.0\% too low.

\paragraph{Field and temperature.} Let the coefficients vary with field $F$ as $e^{-b/F}$, with rough slopes $b=3.5\,\mathrm{MV/cm}$ for electrons and $4.5\,\mathrm{MV/cm}$ for holes. Breakdown of the local model then lies 2.6\% above the operating field. This margin depends on the assumed slopes: shallower values of 2.2 and $3.4\,\mathrm{MV/cm}$, closer to published InAlAs fits, give 3.8\% and a correspondingly weaker response to warming than the one quoted below. A residual doping of $10^{15}\,\mathrm{cm^{-3}}$, at an assumed relative permittivity of 12.5, changes the field by $0.0145\,\mathrm{MV/cm}$ across the layer. With the mean field held fixed, the inverted coefficients move by less than 1\% for either direction of the tilt. Warming by 10 K at fixed bias, represented as a fall in field equivalent to a breakdown drift of 15 mV/K, lowers the gains to about 9.1 and 3.7. If only the hole run were warmer by this amount, the inversion would give $\alpha$ 3.6\% too high and $\beta$ 7.5\% too low. The two runs should therefore share one temperature.

\paragraph{Tunnelling.} The field also creates pairs across the gap $E_g$. In atomic units, with $F$ the force on a carrier, $m$ the band-edge mass, $u$ the energy from midgap and $k_\perp$ the transverse wavevector, a two-band barrier has decay constant $\kappa$ with $\kappa^2=(2m/E_g)(A^2-u^2)$ and $A^2=E_g^2/4+E_gk_\perp^2/2m$. The tunnelling exponent is
\begin{equation}
S=\frac2F\int_{-A}^{A}\kappa\,du
=\frac{\pi}{F}\sqrt{\frac{2m}{E_g}}\,A^2=S_0+ck_\perp^2,
\qquad c=\frac{\pi}{F}\sqrt{\frac{E_g}{2m}} .
\end{equation}
Two spins, a flux $1/2\pi$ per unit energy and an energy window of about $FW$ give
\begin{equation}
J_t=\frac{FW}{\pi}\int\frac{d^2k_\perp}{(2\pi)^2}\,e^{-S}
=\frac{FW}{4\pi^2c}\,e^{-S_0}.
\end{equation}
For a rough mass of 0.07 electron masses, $S_0\approx34$ and $J_t$ is of order $10^{-6}\,\mathrm{A/cm^2}$. In a device 30 $\mu$m across this is of order 0.01 nA before gain, or 0.1\% of a 10 nA primary photocurrent. It is negligible for these inputs, but the exponent varies as $\sqrt{m}\,E_g^{3/2}/F$, so a smaller mass, a smaller gap or a higher field can reverse that verdict. A mass of 0.05 electron masses would already raise the current to about 1.6 nA. The numerical output follows.

\section*{Computed values}
\begin{verbatim}
Width: 1.0 um; gains Mn, Mp: 10, 4
Gain ratio: 2.500; its log: 0.91629
alpha - beta: 0.91629 1/um
alpha: 1.37444 1/um = 1.3744e+04 1/cm
beta: 0.45815 1/um = 4.5815e+03 1/cm
Ratio k = beta/alpha: 0.33333
Gains from continuity equations: 10.000000, 4.000000
Gains from carrier counting: 10.0007, 4.0002
Blind root search: 1.37444, 0.45815 1/um
Round trips: 200, with beta > alpha: 105
Largest relative round-trip error: 1.7e-14
Avalanche integral, electron injection: 0.90000
alpha*W: 1.3744; at breakdown for same k: 1.6479
Rough InAlAs values:
Field: 0.55 MV/cm; voltage across layer: 55 V
Field slopes n, p: 3.5, 4.5 MV/cm
Threshold: 3.0 eV; gap: 1.45 eV
Tunnelling mass: 0.07 m_e; permittivity: 12.5
Doping: 1e+15 cm^-3; drift: 15 mV/K
Dead space: 54.5 nm = 5.5 % of W
Gains if dead space is added, coefficients kept: 5.26, 2.55
Active rates alpha*, beta* restoring the gains: 1.7079, 0.5096 1/um
Mean rates with dead space: 1.5624, 0.4958 1/um
Shifts below: alpha, beta relative to the local inversion
Dead space, mean rates: +13.7, +8.2 %
Field change across layer from doping: 0.0145 MV/cm
Gains, field rising with x: 9.894, 3.956
Shifts, field rising: -0.10, -0.40 %
Gains, field falling with x: 10.222, 4.087
Shifts, field falling: +0.26, +0.69 %
Stray electrons in hole run: 5 %; apparent Mp: 4.300
Shifts, stray electrons: -3.0, +6.7 %; apparent k: 0.3667
Breakdown field: 0.5644 MV/cm, 2.62 % above operation
Gains after 10 K warming: 9.08, 3.68
Shifts, warming: -1.7, -2.2 %
Tunnelling exponent: 33.8
Tunnelling current density: 1.4e-06 A/cm^2
Device diameter: 30 um; primary current: 10 nA
Tunnelling current before gain: 9.9e-03 nA
Tunnelling / primary photocurrent: 9.9e-04
\end{verbatim}
